**Birefringence exponents from energy minimisation and plane-wave optics**

The program tests that the spontaneous birefringence Δn = n_e − n_o grows as τ = Tc − T below a second-order ferroelectric transition and as τ^(1/2) below a tricritical one, for a centrosymmetric cubic parent phase in mean-field theory. Here P is the polarisation, and α0, β and γ are the coefficients of the quadratic, quartic and sixth-order terms of the Landau energy. The equilibrium P is found by direct numerical minimisation with P kept along a cubic axis, which is assumed to be the favoured direction, and the refractive indices come from the eigenvalues of the plane-wave equation. Assertions cover the symmetry of the optical tensors, the expansion of Δn and its angular factor, the crossover formula, the lowering of β by strain, the energy curvature and the fluctuation correlation function. The measured exponents are 1.0000 and 0.4999. With an optical term linear in P and light along P, they become 0.5000 and 0.2500. These values apply to a piezoelectric parent phase whose energy is even in P, such as one of class −42m, and not to the cubic class −43m, where a PxPyPz term in the energy makes the transition first-order. The output also tabulates Δn and the retardation of a 50 µm plate for two model crystals that differ only in β. It ends with the estimated sizes of neglected effects, which depend on rough, assumed parameters. The value for crossed domains holds only for layers stacked through the thickness. Strain-compatible walls stand perpendicular to the plate, and wide domains lying side by side leave the retardation measured between crossed polarisers unchanged.

## Numerical check

```python
"""
Result under test: spontaneous birefringence dn = n_e - n_o of a ferroelectric
with a centrosymmetric cubic parent phase obeys, just below Tc,
    dn ~ (Tc - T)        at a second-order transition (beta > 0),
    dn ~ (Tc - T)**(1/2) at a tricritical transition  (beta = 0).
Symbols (SI inside the program):
  tau = Tc - T, P = polarisation along z, E = field along z
  G = -alpha0*tau*P^2/2 + beta*P^4/4 + gamma*P^6/6 + eighth*P^8/8 - E*P
  B = inverse optical permittivity, B_ij = delta_ij/n0^2 + g_ijkl P_k P_l
  kappa = gradient coefficient, energy density kappa*(grad P)^2/2
All material parameters are rough values for a perovskite oxide ferroelectric.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

T_c = 400.0                 # K
curie_constant = 1.5e5      # K
alpha0 = 1 / (epsilon_0 * curie_constant)
beta_second = 1.0e9         # V m^5 / C^3
gamma = 1.0e10              # V m^9 / C^5
n0, g11, g12 = 2.4, 0.12, -0.01   # g in m^4/C^2
thickness = 50e-6           # m
kappa = 5e-10               # V m^3 / C
prefactor = -0.5 * n0**3 * (g11 - g12)
cases = (("second-order", beta_second), ("tricritical", 0.0))
P_search_limit = 2.0        # C/m^2, upper edge of the minimum search


def energy(P, tau, beta, eighth=0.0, field=0.0):
    return (-alpha0 * tau * P**2 / 2 + beta * P**4 / 4 + gamma * P**6 / 6
            + eighth * P**8 / 8 - field * P)


def polarisation(tau, beta, eighth=0.0, field=0.0):
    """Equilibrium P >= 0 by direct minimisation of the energy."""
    found = minimize_scalar(energy, args=(tau, beta, eighth, field),
                            bounds=(0, P_search_limit), method="bounded",
                            options={"xatol": 1e-12})
    assert found.x < 0.95 * P_search_limit, "minimum outside the search range"
    return found.x


def birefringence(P, angle=np.pi / 2):
    """n_e - n_o from the plane-wave equation; angle between wave normal and P."""
    B = np.diag([1 / n0**2 + g12 * P**2] * 2 + [1 / n0**2 + g11 * P**2])
    s = np.array([np.sin(angle), 0.0, np.cos(angle)])
    values, vectors = np.linalg.eig(B @ (np.eye(3) - np.outer(s, s)))
    values, vectors = values.real, vectors.real
    ordinary = int(np.argmax(np.abs(vectors[1])))
    extraordinary = max(np.delete(values, ordinary))
    return extraordinary**-0.5 - values[ordinary]**-0.5


def log_slope(function, tau, factor=2.0):
    return np.log(abs(function(tau * factor) / function(tau))) / np.log(factor)


def P_squared_formula(tau, beta):
    if beta == 0:
        return np.sqrt(alpha0 * tau / gamma)
    tau_star = beta**2 / (4 * alpha0 * gamma)
    return beta / (2 * gamma) * (np.sqrt(1 + tau / tau_star) - 1)


# --- Symmetry: average random tensors over the parent point group ---
cubic_group, piezo_group = [], []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        matrix = np.zeros((3, 3))
        for row in range(3):
            matrix[row, perm[row]] = signs[row]
        cubic_group.append(matrix)
        if np.prod(signs) == 1:       # class -43m; for P along z, -42m has the same optical term
            piezo_group.append(matrix)


def group_average(tensor, group):
    total = np.zeros_like(tensor)
    for matrix in group:
        turned = tensor
        for axis in range(tensor.ndim):
            turned = np.moveaxis(
                np.tensordot(matrix, turned, axes=(1, axis)), 0, axis)
        total += turned
    return total / len(group)


rng = np.random.default_rng(4)
linear = rng.normal(size=(3, 3, 3))
linear = linear + linear.transpose(1, 0, 2)
quadratic = rng.normal(size=(3, 3, 3, 3))
quadratic = quadratic + quadratic.transpose(1, 0, 2, 3)
quadratic = quadratic + quadratic.transpose(0, 1, 3, 2)
assert np.allclose(group_average(linear, cubic_group), 0, atol=1e-12)
change = group_average(quadratic, cubic_group)[:, :, 2, 2]   # P along z
assert np.allclose(change, np.diag(np.diag(change)), atol=1e-12)
assert abs(change[0, 0] - change[1, 1]) < 1e-12
assert abs(change[2, 2] - change[0, 0]) > 1e-3
piezo = group_average(linear, piezo_group)[:, :, 2]
assert abs(piezo[0, 1]) > 1e-3
piezo = 0.1 * piezo / abs(piezo[0, 1])


def piezo_birefringence(P):
    """Light along z in a parent phase that lacks inversion symmetry."""
    values = np.linalg.eigvalsh(np.eye(2) / n0**2 + piezo[:2, :2] * P)
    return values[0]**-0.5 - values[1]**-0.5


# --- Optics: expansion, its first correction (without P^4 terms in B), angular factor ---
P_test = 0.01
assert abs(birefringence(P_test) / (prefactor * P_test**2) - 1) < 1e-3
for angle in (0.4, 0.9, 1.3):
    ratio = birefringence(P_test, angle) / birefringence(P_test)
    assert abs(ratio - np.sin(angle)**2) < 1e-3
for P_test in (0.08, 0.16):
    correction = birefringence(P_test) / (prefactor * P_test**2) - 1
    assert abs(correction + 0.75 * n0**2 * (g11 + g12) * P_test**2) < 1e-3

# --- Equilibrium, asymptotic exponents, crossover exponent, curvature ---
slopes, piezo_slopes = {}, {}
for (name, beta), expected in zip(cases, (1.0, 0.5)):
    assert polarisation(-5.0, beta) < 1e-6          # no P above Tc
    for tau in (0.1, 1.0, 10.0, 100.0):
        P = polarisation(tau, beta)
        assert abs(P**2 / P_squared_formula(tau, beta) - 1) < 1e-5
        h = 1e-3 * P
        second_difference = (energy(P + h, tau, beta) - 2 * energy(P, tau, beta)
                             + energy(P - h, tau, beta)) / h**2
        assert abs(second_difference / (2*beta*P**2 + 4*gamma*P**4) - 1) < 1e-4
    slopes[name] = log_slope(
        lambda t: birefringence(polarisation(t, beta)), 1e-3)
    piezo_slopes[name] = log_slope(
        lambda t: piezo_birefringence(polarisation(t, beta)), 1e-3)
    assert abs(slopes[name] - expected) < 1e-3
    assert abs(piezo_slopes[name] - expected / 2) < 1e-3

# The last point lies beyond any real temperature: it checks the model's far limit.
tau_star = beta_second**2 / (4 * alpha0 * gamma)
local_exponents = {}
for tau in (1.0, 10.0, 100.0, 1000 * tau_star):
    measured = log_slope(lambda t: polarisation(t, beta_second)**2,
                         tau / 1.01, 1.01**2)
    assert abs(measured - 0.5 * (1 + (1 + tau / tau_star)**-0.5)) < 1e-4
    local_exponents[tau] = measured

# --- Strain: minimise over P and three normal strains together ---
c11, c12 = 1.8e11, 0.8e11                      # Pa
stiffness = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
coupling = np.array([-2.4e9, -2.4e9, 1.16e10])  # V m / C
strain_per_P2 = np.linalg.solve(stiffness, coupling)
beta_shift = 2 * coupling @ strain_per_P2
for name, beta in cases:
    def coupled_energy(scaled):
        P, strain = 0.1 * scaled[0], 1e-3 * scaled[1:]
        return (energy(P, 10.0, beta + beta_shift) + strain @ stiffness @ strain / 2
                - P**2 * coupling @ strain) / 1e5
    best = minimize(coupled_energy, [1, 0, 0, 1], method="BFGS",
                    options={"gtol": 1e-7}).x
    P2 = (0.1 * best[0])**2
    assert abs(P2 / P_squared_formula(10.0, beta) - 1) < 1e-4
    assert np.allclose(1e-3 * best[1:], strain_per_P2 * P2, rtol=1e-3, atol=1e-8)

# --- Correlation function of Gaussian fluctuations, by quadrature ---
for s in (0.5, 1.0, 2.0):
    integral = quad(lambda q: q / (1 + q * q), 0, np.inf, weight="sin", wvar=s)[0]
    assert abs(integral / (2 * np.pi**2 * s)
               - np.exp(-s) / (4 * np.pi * s)) < 1e-6


def fluctuation(tau, beta):
    """Correlation length and correlation at that distance over P^2.

    The extra strain stiffness for non-uniform P is left out.
    """
    P2 = polarisation(tau, beta)**2
    length = np.sqrt(kappa / (2 * beta * P2 + 4 * gamma * P2**2))
    return length, k_B * T_c * np.exp(-1) / (4 * np.pi * kappa * length * P2)


# --- Worked example ---
print(f"Tc = {T_c:.0f} K, Curie constant = {curie_constant:.2e} K")
print(f"alpha0 = {alpha0:.3e} V m/(C K)")
print(f"beta (second-order crystal) = {beta_second:.1e} V m^5/C^3; tricritical: 0")
print(f"gamma = {gamma:.1e} V m^9/C^5")
print(f"n0 = {n0}, g11 = {g11} m^4/C^2, g12 = {g12} m^4/C^2")
print(f"dn/P^2 leading coefficient = {prefactor:.4f} m^4/C^2")
print(f"plate thickness = {thickness*1e6:.0f} um")
print(f"crossover tau* = {tau_star:.2f} K")
print(f"strain lowers beta by {beta_shift:.3e} V m^5/C^3 (rough elastic data)")
for name, beta in cases:
    print(f"{name}: tau (K), P (uC/cm2), dn, retardation (nm)")
    for tau in (1.0, 2.0, 5.0, 10.0, 20.0):
        P = polarisation(tau, beta)
        dn = birefringence(P)
        print(f"  {tau:4.0f}  {P*100:6.2f}  {dn:9.6f}  {abs(dn)*thickness*1e9:7.1f}")
    doubling = (birefringence(polarisation(2.0, beta))
                / birefringence(polarisation(1.0, beta)))
    print(f"  dn(2 K)/dn(1 K) = {doubling:.4f}")
    print(f"  exponent of dn near Tc = {slopes[name]:.4f}")
    print(f"  same, piezoelectric parent = {piezo_slopes[name]:.4f}")
for tau in (1.0, 10.0, 100.0):
    print(f"second-order crystal, local exponent of P^2 at {tau:.0f} K = "
          f"{local_exponents[tau]:.3f}")

# --- Size of neglected effects, 10 K below Tc ---
P_scale = 0.5               # C/m^2, rough scale of the Landau series
eighth = gamma / P_scale**2
residual_field = 1e4        # V/m
drift = 1e-4                # 1/K, rough thermo-optic coefficient
crossed_fraction = 0.02     # thickness fraction, in stacked layers, with P on the other in-plane axis
assert abs(log_slope(lambda t: polarisation(t, 0.0, eighth)**2, 1e-3) - 0.5) < 1e-3
print(f"neglected effects: series scale {P_scale*100:.0f} uC/cm2, "
      f"field {residual_field/1e8:.0e} MV/cm")
print(f"  n0 drift {drift:.0e} 1/K, crossed domains {100*crossed_fraction:.0f} %, "
      f"kappa {kappa:.0e} V m^3/C")
for name, beta in cases:
    P = polarisation(10.0, beta)
    dn = birefringence(P)
    optics = dn / (prefactor * P**2) - 1
    series = birefringence(polarisation(10.0, beta, eighth)) / dn - 1
    field = birefringence(polarisation(10.0, beta, 0.0, residual_field)) / dn - 1
    index = (1 + drift * 10.0 / n0)**3 - 1
    print(f"{name}, relative change of dn at 10 K (%):")
    print(f"  higher optical orders {100*optics:.2f}, eighth-order term {100*series:.2f}")
    print(f"  residual field {100*field:.2f}, n0 drift (size) {100*index:.2f}, "
          f"crossed domains {-200*crossed_fraction:.1f}")
    if beta > 0:
        sixth = P**2 / (alpha0 * 10.0 / beta) - 1
        print(f"  sixth-order term, against the linear law {100*sixth:.1f}")
    for tau in (10.0, 0.1):
        length, ratio = fluctuation(tau, beta)
        print(f"  at {tau} K: correlation length {length*1e9:.2f} nm, "
              f"fluctuation/P^2 {100*ratio:.2f} %")
print("all good")
```

Printed output:

```
Tc = 400 K, Curie constant = 1.50e+05 K
alpha0 = 7.529e+05 V m/(C K)
beta (second-order crystal) = 1.0e+09 V m^5/C^3; tricritical: 0
gamma = 1.0e+10 V m^9/C^5
n0 = 2.4, g11 = 0.12 m^4/C^2, g12 = -0.01 m^4/C^2
dn/P^2 leading coefficient = -0.8986 m^4/C^2
plate thickness = 50 um
crossover tau* = 33.20 K
strain lowers beta by 2.704e+09 V m^5/C^3 (rough elastic data)
second-order: tau (K), P (uC/cm2), dn, retardation (nm)
     1    2.73  -0.000671     33.6
     2    3.85  -0.001332     66.6
     5    6.03  -0.003259    162.9
    10    8.39  -0.006300    315.0
    20   11.53  -0.011869    593.4
  dn(2 K)/dn(1 K) = 1.9848
  exponent of dn near Tc = 1.0000
  same, piezoelectric parent = 0.5000
tricritical: tau (K), P (uC/cm2), dn, retardation (nm)
     1    9.32  -0.007765    388.3
     2   11.08  -0.010963    548.1
     5   13.93  -0.017276    863.8
    10   16.56  -0.024340   1217.0
    20   19.70  -0.034240   1712.0
  dn(2 K)/dn(1 K) = 1.4118
  exponent of dn near Tc = 0.4999
  same, piezoelectric parent = 0.2500
second-order crystal, local exponent of P^2 at 1 K = 0.993
second-order crystal, local exponent of P^2 at 10 K = 0.938
second-order crystal, local exponent of P^2 at 100 K = 0.750
neglected effects: series scale 50 uC/cm2, field 1e-04 MV/cm
  n0 drift 1e-04 1/K, crossed domains 2 %, kappa 5e-10 V m^3/C
second-order, relative change of dn at 10 K (%):
  higher optical orders -0.33, eighth-order term -0.17
  residual field 1.47, n0 drift (size) 0.13, crossed domains -4.0
  sixth-order term, against the linear law -6.6
  at 10.0 K: correlation length 5.58 nm, fluctuation/P^2 0.82 %
  at 0.1 K: correlation length 57.60 nm, fluctuation/P^2 7.46 %
tricritical, relative change of dn at 10 K (%):
  higher optical orders -1.28, eighth-order term -4.79
  residual field 0.39, n0 drift (size) 0.13, crossed domains -4.0
  at 10.0 K: correlation length 4.07 nm, fluctuation/P^2 0.29 %
  at 0.1 K: correlation length 40.75 nm, fluctuation/P^2 0.29 %
all good
```
